\section*{Thermoelectric power factors of wells and wires by mode counting}

\section*{Problem}

Electrons occupy one isotropic parabolic band of mass $m$ at temperature $T$. They move along $x$ in a bulk crystal, in a quantum well of width $t$, or in a square wire of side $a$. The mean free path for backscattering, $\lambda$, does not depend on energy and is held equal in all three. The Fermi level is chosen separately in each geometry to maximize the power factor $S^2\sigma$. Treat linear response, with hard walls and spin degeneracy two.

\begin{enumerate}
\item Find the optimized power factor in each geometry, and the widths below which confinement beats bulk.
\item When is it enough to keep one subband, and what happens in wide wells?
\item Barriers of thickness $b$ separate the wells or wires. Does a gain remain when their volume is counted?
\item Evaluate the results for GaAs at 300 K with $m=0.067\,m_0$, $\lambda=70$ nm, $t=a=5$ nm and $b=10$ nm.
\end{enumerate}

\section*{Hints}

\begin{enumerate}
\item A conducting mode is one allowed transverse state at energy $E$. Count modes per unit cross-section.
\item Measure energy from the lowest subband. The confinement energy then only shifts the Fermi level, which is free.
\item Use the length $\Lambda=h/\sqrt{2\pi mk_BT}$. Every mode count becomes a power of $E/k_BT$ times powers of $\Lambda$ and the width.
\item For wide wells, compare the sum over standing waves $n=1,2,\dots$ with an integral.
\item A barrier that carries no current changes the area, not the conductance.
\end{enumerate}

\section*{Solution}

\subsection*{Transport from modes}

Let $M(E)$ be the number of forward-moving modes per spin. A long diffusive sample of length $\ell$ transmits each with probability $\lambda/\ell$. For a wire with one mode, this assumes that scattering destroys phase coherence; otherwise interference localizes the electrons. Multiplying the conductance by $\ell/A$ gives
\begin{equation}
\sigma=\frac{2e^2}{h}\int\frac{M(E)}{A}\,\lambda\left(-\frac{\partial f}{\partial E}\right)dE .
\end{equation}
This agrees with the Boltzmann equation if $\lambda$ is suitably defined. With $D$ states per spin, energy and volume, half move forward. Each mode carries a flux $1/h$ per unit energy, so $M/A=(h/2)D\langle|v_x|\rangle$. Equating the integrand to the Boltzmann form $2e^2D\langle v_x^2\rangle\tau$ gives
\begin{equation}
\lambda=\frac{2\langle v_x^2\rangle\tau}{\langle|v_x|\rangle}.
\end{equation}

Small differences of electrochemical potential and temperature change the occupation by
\begin{equation}
\delta f=\left(-\frac{\partial f}{\partial E}\right)\left[\delta\mu+(E-\mu)\frac{\delta T}{T}\right].
\end{equation}
Zero current requires $\delta\mu=-\langle E-\mu\rangle\,\delta T/T$, where this average has weight $M(-\partial f/\partial E)$. Since $\delta\mu=-e\,\delta V$ with $e>0$, and $S=-\delta V/\delta T$,
\begin{equation}
S=-\frac{\langle E-\mu\rangle}{eT}.
\end{equation}

\subsection*{Counting the modes}

Put $k=\sqrt{2mE}/\hbar$. In bulk, the transverse wavevectors fill a disk of radius $k$. In a well they fill an interval of length $2k$. In a wire one subband gives one mode. Hence
\begin{align}
\frac{M_3}{A}&=\frac{\pi k^2}{(2\pi)^2}=\frac{mE}{2\pi\hbar^2},\\
\frac{M_2}{A}&=\frac1t\frac{2k}{2\pi}=\frac{\sqrt{2mE}}{\pi\hbar t},\\
\frac{M_1}{A}&=\frac1{a^2}.
\end{align}
Let $x=E/k_BT$. Since $\Lambda^2=2\pi\hbar^2/(mk_BT)$, the bulk count is $x/\Lambda^2$. For the well, $\sqrt{2mk_BT}/(\pi\hbar)=2/(\sqrt\pi\,\Lambda)$, and $2/\sqrt\pi=1/\Gamma(3/2)$. With $p=(d-1)/2$, and $t$ denoting the wire side when $d=1$, all three cases read
\begin{equation}
\frac{M_d}{A}=\frac1{\Lambda^2}\left(\frac{\Lambda}{t}\right)^{3-d}\frac{x^p}{\Gamma(p+1)} .
\end{equation}

\subsection*{Optimizing the Fermi level}

Let $\eta=\mu/k_BT$, with $\mu$ measured from the lowest subband. Define
\begin{equation}
F_j(\eta)=\frac1{\Gamma(j+1)}\int_0^\infty\frac{x^j\,dx}{1+e^{x-\eta}}\quad(j>-1),
\qquad F_{-1}=\frac1{1+e^{-\eta}} .
\end{equation}
Integration by parts gives the zeroth moment for $p>0$; for $p=0$ the integral is $f(0)=F_{-1}$. Thus
\begin{align}
m_0&=\int_0^\infty\frac{x^p}{\Gamma(p+1)}\left(-\frac{df}{dx}\right)dx=F_{p-1},\\
m_1&=\int_0^\infty\frac{x^p(x-\eta)}{\Gamma(p+1)}\left(-\frac{df}{dx}\right)dx
=(p+1)F_p-\eta F_{p-1}.
\end{align}
The factor $p+1$ arises from $\Gamma(p+2)=(p+1)\Gamma(p+1)$. Now $S=-(k_B/e)m_1/m_0$, while $\sigma$ is proportional to $m_0$, so
\begin{equation}
(S^2\sigma)_d=\frac{2k_B^2}{h}\frac{\lambda}{\Lambda^2}\left(\frac{\Lambda}{t}\right)^{3-d}B_d,
\qquad B_d=\max_\eta\frac{m_1^2}{m_0}.
\end{equation}
Numerical maximization gives:

\begin{center}
\begin{tabular}{lccc}
& $\eta$ & $B_d$ & $|S|$ ($\mu$V/K)\\
bulk & $0.668$ & $4.060$ & $167$\\
well & $-0.366$ & $2.219$ & $186$\\
wire & $-1.145$ & $1.265$ & $197$
\end{tabular}
\end{center}

The optimized Seebeck coefficient rises by less than a fifth from bulk to wire. The width-dependent gain comes from packing more modes into the cross-section. Dividing by the bulk result,
\begin{align}
g_2&=\frac{t^*}{t}, & t^*&=\Lambda\frac{B_2}{B_3}=0.546\,\Lambda,\\
g_1&=\left(\frac{a^*}{a}\right)^2, & a^*&=\Lambda\sqrt{\frac{B_1}{B_3}}=0.558\,\Lambda .
\end{align}
Confinement alone is therefore not sufficient: the width must lie below about half the thermal length.

\subsection*{Higher subbands and wide wells}

Hard-wall levels are $E_n=\pi^2\hbar^2n^2/(2mt^2)$. Substituting $\hbar^2/(mk_BT)=\Lambda^2/2\pi$,
\begin{equation}
\frac{E_n}{k_BT}=\frac{\pi n^2}{4}\left(\frac{\Lambda}{t}\right)^2,
\qquad
\frac{E_2-E_1}{k_BT}=\frac{3\pi}{4}\left(\frac{\Lambda}{t}\right)^2 .
\end{equation}
At $t^*$ the spacing is $7.9\,k_BT$. Including all subbands changes the gain there from 1 to 1.004; the wire at $a^*$ has 1.010. One subband therefore suffices to locate both crossovers.

The law $t^*/t$ cannot hold for a wide well, which must approach bulk. For smooth thermal sums and large $t$,
\begin{equation}
\sum_{n=1}^{\infty}G(n)=\frac12\sum_{n=-\infty}^{\infty}G(n)-\frac12G(0)
\simeq\int_0^\infty G(n)\,dn-\frac12G(0).
\end{equation}
The integral gives the bulk modes. The last term removes half a subband starting at the bulk band edge, because no standing wave has $n=0$. Let $w_0,w_1$ be the well moments ($p=1/2$) at the bulk optimum, and let $s=m_1/m_0$ there. The moments change by $\delta m_i=-(\Lambda/2t)w_i$, and
\begin{equation}
\delta\!\left(\frac{m_1^2}{m_0}\right)=2s\,\delta m_1-s^2\,\delta m_0 .
\end{equation}
The shift of the optimum has no first-order effect. Therefore
\begin{equation}
g_2\simeq1-\frac{2sw_1-s^2w_0}{2B_3}\frac{\Lambda}{t}
=1-0.214\,\frac{\Lambda}{t}.
\end{equation}
The full subband sum at $t=20\Lambda$ gives a coefficient of 0.212. A wide well thus approaches bulk from below. On a scan from $1.05\,t^*$ to $20\Lambda$, every calculated gain was below 1.

\subsection*{Counting the barriers}

Let the barriers carry no current and prevent tunnelling. The area per well grows by $(t+b)/t$. The conductivity falls by this factor while $S$ is unchanged:
\begin{equation}
g_2^{\rm tot}=\frac{t^*}{t+b},\qquad
g_1^{\rm tot}=\left(\frac{a^*}{a+b}\right)^2 .
\end{equation}
The wire formula assumes a square array with period $a+b$ in both directions. In the one-subband regime the well gain disappears when $t+b\ge t^*$. It is also bounded by $t^*/b$, so $b\ge t^*$ excludes a gain however narrow the well. For $b<t^*$ these formulas permit a gain at small $t$, but thin barriers also let the wells couple. Counting the barriers does not remove the gain unconditionally.

\subsection*{The GaAs example}

Here $\Lambda=16.63$ nm, giving $t^*=9.08$ nm and $a^*=9.28$ nm. The bulk optimum has $\sigma=212.3$ S/cm and $|S|=166.9\ \mu$V/K, so
\begin{equation}
S^2\sigma=(166.9\times10^{-6})^2(212.3)\ \frac{\rm W}{\rm cm\,K^2}
=5.9\ \frac{\mu\rm W}{\rm cm\,K^2}.
\end{equation}
For 5 nm structures,
\begin{align}
g_2&=\frac{9.08}{5}=1.82, & g_2^{\rm tot}&=\frac{9.08}{15}=0.61,\\
g_1&=\left(\frac{9.28}{5}\right)^2=3.45, &
g_1^{\rm tot}&=\left(\frac{9.28}{15}\right)^2=0.38 .
\end{align}
The well's power factor falls from 10.7 to $3.6\ \mu$W/(cm K$^2$) when the barriers are counted. The wire's falls from 20.4 to $2.3\ \mu$W/(cm K$^2$). The wire has the larger gain in its own volume, but loses more because barriers occupy two directions. Since $b>t^*$, narrower wells cannot restore a gain in the uncoupled model.

The parameters are rough typical values for GaAs between AlGaAs barriers. The chosen $\lambda$ implies a bulk mobility of about 2400 cm$^2$/Vs at $5.5\times10^{17}$ cm$^{-3}$, plausible but somewhat low for good material. With a barrier height of 0.25 eV and the same mass in the barrier, the 5 nm well has its ground level at 83 meV, $6.5\,k_BT$ below the barrier top; a heavier barrier mass of about $0.092\,m_0$, typical of AlGaAs, lowers it to 76 meV. A rough nonparabolicity of $0.64$ eV$^{-1}$ raises the mass there by 11\%. Since the well's mode count varies as $\sqrt m$, it rises by about 5\% near the subband edge. This is not the change in gain, because nonparabolicity also raises the bulk mode count: at equal $\lambda$ both optimized power factors rise by about 8\%, and the gain changes by less than 1\%. In this well, the mode weight of the L valleys is roughly 0.1--0.8\% of that of the $\Gamma$ valley, depending on their direction-dependent masses and on how strongly they are confined. Because these carriers lie about $10\,k_BT$ above the Fermi level, they would change the power factor by about 1--7\% at equal $\lambda$. The 5 nm wire is less securely confined: a single wire has its ground level at 159 meV, only $3.5\,k_BT$ below the barrier top (the lowest band of the array starts at 157 meV), so its hard-wall figures are idealized. With finite barriers, the same $m$ and $\lambda$ everywhere and all states included, the best power factor of this wire array per total volume is about 0.62 of the bulk value instead of 0.38. The Fermi level then lies about $2\,k_BT$ above the barrier top, so states not confined to the wires also carry current. At 500 K with the same mass, $t^*$ falls to 7.0 nm. A key assumption is equal $\lambda$: real scattering changes with confinement, and Variation 2 shows that this can remove the whole well gain.

\section*{Variation 1: thin barriers and coupled wells}

\textbf{Question.} How much gain survives when electrons tunnel between wells?

\textbf{Solution.} Let the period be $P=t+b$ and the minibands $\varepsilon_n(q)$. The Bloch wavenumber $q$ spans $2\pi/P$, so summing transverse states gives
\begin{equation}
\frac{M}{A}=\frac1P\sum_n\left\langle
\frac{\sqrt{2m[E-\varepsilon_n(q)]}}{\pi\hbar}\right\rangle_q ,
\end{equation}
with only positive arguments included. For zero barrier height the bands unfold, and
\begin{equation}
\frac{M}{A}=\int_{-k}^{k}\frac{dk_z}{2\pi}\frac{\sqrt{k^2-k_z^2}}{\pi}
=\frac1{2\pi^2}\frac{\pi k^2}{2}=\frac{k^2}{4\pi},
\end{equation}
which is the bulk count, with gain 1. Flat minibands recover $t^*/(t+b)$ when one subband suffices.

Diagonalization for 5 nm wells and 0.25 eV barriers, keeping $m$ and $\lambda$ the same throughout, gives:

\begin{center}
\begin{tabular}{cccc}
$b$ (nm) & miniband width (meV) & uncoupled gain & coupled gain\\
2 & 67.6 & 1.30 & 1.09\\
3 & 38.3 & 1.14 & 1.07\\
5 & 12.7 & 0.91 & 0.91\\
10 & 0.8 & 0.61 & 0.61
\end{tabular}
\end{center}

Over wells of 2--8 nm and barriers of 1--8 nm, in steps of 1 nm, the largest gain was 1.145, at $t=3$ nm and $b=4$ nm. A modest gain can thus survive at this barrier height if $\lambda$ is unchanged. These are equal-mass model values: a barrier mass of $0.092\,m_0$ narrows the four minibands to about 52, 27, 7 and 0.3 meV.

\section*{Variation 2: scattering that changes with confinement}

\textbf{Question.} Replace equal $\lambda$ by the same short-range scatterers in every geometry. What is the one-subband gain per confined volume?

\textbf{Solution.} The golden rule gives $1/\tau=C\,D_d\,O_d$. Here $D_d$ is the $d$-dimensional density of states per spin, $C$ is common, and $O_d$ is the integral of $|\psi|^4$ over the confined directions, with $O_3=1$. For a well,
\begin{equation}
O_2=\int_0^t\left(\frac2t\right)^2\sin^4\frac{\pi z}{t}\,dz
=\frac4{t^2}\frac{3t}{8}=\frac3{2t},
\qquad O_1=\frac9{4a^2}.
\end{equation}
The energy-resolved conductivity is
\begin{equation}
2e^2\frac{D_d}{t^{3-d}}\frac{v^2}{d}\tau
=\frac{2e^2}{C}\frac{v^2}{d\,t^{3-d}O_d}.
\end{equation}
The density of states and the width cancel. The last fraction is $v^2/3$ in bulk, $(v^2/2)(2/3)=v^2/3$ in a well and $4v^2/9$ in a wire. Since $v^2=2E/m$ in each case, all three have the same optimal $\eta$ and $S$. The gains are
\begin{equation}
g_2=1,\qquad g_1=\frac{4/9}{1/3}=\frac43 ,
\end{equation}
independent of width. With 5 nm structures and 10 nm barriers they become $1/3$ and $(4/3)(1/3)^2=0.15$.

Bulk still has constant $\lambda$ here, because $\tau\propto1/D_3\propto1/v$. The well instead has constant $\tau$, with a value proportional to $t$, which cancels the extra mode density. By contrast, imposing one equal, energy-independent $\tau$ in all geometries preserves the width-dependent gain: the GaAs crossovers become $t^*=8.3$ nm and $a^*=8.7$ nm. The width dependence therefore rests on what is held fixed in the comparison. Polar phonons and charged impurities, important in GaAs, need their own scattering calculation. The numerical output below gives further widths.

\section*{Table of computed values}
\begin{verbatim}
mass 0.067 m0, T 300 K, kT 25.85 meV
barrier height 0.25 eV, mean free path 70 nm
thermal length L = 16.63 nm
bulk: eta_opt 0.668, zeroth moment 1.0820, B 4.0603, |S| 166.9 uV/K
well: eta_opt -0.366, zeroth moment 0.4742, B 2.2186, |S| 186.4 uV/K
wire: eta_opt -1.145, zeroth moment 0.2415, B 1.2654, |S| 197.3 uV/K
t*/L = 0.5464, a*/L = 0.5583
crossover widths: t* = 9.08 nm, a* = 9.28 nm
equal tau: t* = 8.34 nm, a* = 8.70 nm
bulk optimum: density 5.480e+17 cm^-3, conductivity 212.3 S/cm
bulk mobility implied 2418 cm2/Vs
well optimum: sheet density 3.810e+11 cm^-2
power factor bulk 5.916 uW/(cm K^2)
power factor 5 nm well, own volume 10.749 uW/(cm K^2)
power factor 5 nm wire, own volume 20.386 uW/(cm K^2)
same well with 10 nm barriers 3.583 uW/(cm K^2)
same wire with 10 nm barriers 2.265 uW/(cm K^2)
gains over bulk (no unit): one subband, all hard-wall subbands,
  one subband with 10 nm barriers, coupled finite wells
  well    3 nm: 3.028, 3.028, 0.699, 0.715
  well    5 nm: 1.817, 1.817, 0.606, 0.614
  well    8 nm: 1.136, 1.136, 0.505, 0.539
  well   12 nm: 0.757, 0.819, 0.413, 0.563
  wire    3 nm: 9.572, 9.572, 0.510
  wire    5 nm: 3.446, 3.446, 0.383
  wire    8 nm: 1.346, 1.347, 0.266
  wire   12 nm: 0.598, 0.688, 0.178
upper bound t*/b for 10 nm barriers 0.908
all-subband gain at t*: 1.0044, at a*: 1.0103
subband spacing at t*: 7.89 kT
lowest well gain on scan 0.796 at 14.3 nm
wide-well deficit coefficient 0.2137 (times L/t)
deficit times t/L at t = 20 L: 0.2124
finite 5 nm well: E1 = 83.2 meV, to barrier top 6.45 kT
  5 nm wells, barrier 2 nm: miniband 67.61 meV, uncoupled gain 1.298, coupled 1.093
  5 nm wells, barrier 3 nm: miniband 38.25 meV, uncoupled gain 1.136, coupled 1.070
  5 nm wells, barrier 5 nm: miniband 12.65 meV, uncoupled gain 0.908, coupled 0.910
  5 nm wells, barrier 10 nm: miniband 0.84 meV, uncoupled gain 0.606, coupled 0.614
largest coupled gain, wells 2-8 nm, barriers 1-8 nm: 1.145
  found at well 3 nm, barrier 4 nm
short-range scattering, width 5.0 nm: well gain 1.0000, wire gain 1.3333
short-range scattering, width 11.6 nm: well gain 1.0000, wire gain 1.3333
nonparabolic mass factor at E1 1.106, well gain factor 1.052
L-valley mode weight relative to Gamma 2.43e-03
t* at 500 K: 7.04 nm
\end{verbatim}
